# Overlay from two biased gratings and the error of the linear formula: test program

```python
"""
Overlay from two gratings biased by +d and -d, with asymmetry A(x)=K sin(qx).
Result under test, with S=A_plus+A_minus, D=A_plus-A_minus, q=2 pi/pitch:
    overlay = arctan(tan(q d) S/D)/q
    linear formula d S/D has error d tan(q overlay)/tan(q d) - overlay.
x is the shift of the top grating relative to the bottom one. Lengths in nm.
Intensities are fractions of the incident photon flux.
The diffraction model is scalar: thin phase grating, gap, amplitude reflector,
gap, thin phase grating. It omits polarization, finite grating thickness,
direct reflection at the top and repeated reflections in the gap.
"""
import numpy as np
import sympy as sp
from scipy.optimize import root, minimize_scalar, brentq

pitch = 600.0
overlay = 5.0
biases = (20.0, 100.0)
q = 2 * np.pi / pitch
wavelength = 532.0
gap = 100.0
gap_index = 1.5
resist_height = 50.0
resist_index = 1.6
reflect_mean = 0.5
reflect_step = 0.2
photons = 1.0e9
k0 = 2 * np.pi / wavelength
phase_step = k0 * (resist_index - 1) * resist_height
flux_factor = np.sqrt(k0**2 - q**2) / k0


def extract(a_plus, a_minus, d):
    ratio = (a_plus + a_minus) / (a_plus - a_minus)
    return np.arctan(np.tan(q * d) * ratio) / q


def linear(a_plus, a_minus, d):
    return d * (a_plus + a_minus) / (a_plus - a_minus)


def linear_error(eps, d):
    return d * np.tan(q * eps) / np.tan(q * d) - eps


def first_orders(x, cutoff=15, strength=1.0):
    """Intensities of orders +1 and -1, all retained diffraction paths."""
    orders = np.arange(-cutoff, cutoff + 1)
    diff = orders[:, None] - orders[None, :]
    line = 0.5 * np.sinc(diff / 2)       # 50 percent duty, centred line
    identity = np.eye(len(orders))
    top = identity + (np.exp(1j * strength * phase_step) - 1) * line
    top = top * np.exp(-1j * q * x * diff)
    step = strength * reflect_step
    bottom = (reflect_mean - step / 2) * identity + step * line
    kz = np.sqrt((gap_index * k0)**2 - (orders * q)**2 + 0j)
    travel = np.exp(1j * kz * gap)
    field = top[:, cutoff]
    field = top @ (travel * (bottom @ (travel * field)))
    power = flux_factor * np.abs(field)**2
    return power[cutoff + 1], power[cutoff - 1]


def full_asymmetry(x, cutoff=15, strength=1.0):
    plus, minus = first_orders(x, cutoff, strength)
    return plus - minus


def harmonics(cutoff=15, strength=1.0):
    xs = np.arange(64) * pitch / 64
    values = np.array([full_asymmetry(x, cutoff, strength) for x in xs])
    return [2 * np.mean(values * np.sin(n * q * xs)) for n in (1, 2, 3)]


# Sine law and linear error from interfering complex waves.
wave_a, wave_b, wave_phase = 0.12, 0.07, 0.8


def two_wave_asymmetry(x):
    plus = abs(wave_a + wave_b * np.exp(1j * (wave_phase + q * x)))**2
    minus = abs(wave_a + wave_b * np.exp(1j * (wave_phase - q * x)))**2
    return plus - minus


K_wave = -4 * wave_a * wave_b * np.sin(wave_phase)
for x in (-170.0, 13.0, 95.0):
    assert abs(two_wave_asymmetry(x) - K_wave * np.sin(q * x)) < 1e-13
for d in (20.0, 100.0, 200.0):
    for eps in (-30.0, 5.0, 60.0):
        ap = two_wave_asymmetry(eps + d)
        am = two_wave_asymmetry(eps - d)
        assert abs(extract(ap, am, d) - eps) < 1e-9
        assert abs(linear(ap, am, d) - eps - linear_error(eps, d)) < 1e-9

# Numerical solution of the two raw equations for amplitude and overlay.
for d in biases:
    for eps in (-30.0, 5.0):
        ap = two_wave_asymmetry(eps + d)
        am = two_wave_asymmetry(eps - d)

        def equations(u):
            return [u[0] * np.sin(q * (u[1] * 10 + d)) - ap / abs(K_wave),
                    u[0] * np.sin(q * (u[1] * 10 - d)) - am / abs(K_wave)]

        solved = root(equations, [-1.1, 0.07 * eps], tol=1e-12)
        assert np.max(np.abs(equations(solved.x))) < 1e-10
        assert abs(solved.x[1] * 10 - extract(ap, am, d)) < 1e-6
        K_size = np.hypot((ap + am) / (2 * np.cos(q * d)),
                          (ap - am) / (2 * np.sin(q * d)))
        K_found = np.sign(ap - am) * K_size
        assert abs(solved.x[0] * abs(K_wave) - K_found) < 1e-9

# Half-pitch ambiguity, and loss of information at quarter-pitch bias.
for d in biases:
    for sign in (1, -1):
        original = two_wave_asymmetry(overlay + sign * d)
        moved = -two_wave_asymmetry(overlay + pitch / 2 + sign * d)
        assert abs(original - moved) < 1e-13
for eps in (5.0, 40.0):
    total = (two_wave_asymmetry(eps + pitch / 4)
             + two_wave_asymmetry(eps - pitch / 4))
    assert abs(total) < 1e-13

# Cubic law by symbolic expansion.
qs, es, ds = sp.symbols("q e d", positive=True)
expanded = sp.series(ds * sp.tan(qs * es) / sp.tan(qs * ds) - es,
                     qs, 0, 4).removeO()
assert sp.simplify(expanded - qs**2 * es * (es**2 - ds**2) / 3) == 0

# Largest linear error between zero overlay and the bias.
worst = {}
for d in biases:
    found = minimize_scalar(lambda e: linear(two_wave_asymmetry(e + d),
                                             two_wave_asymmetry(e - d), d) - e,
                            bounds=(0, d), method="bounded",
                            options={"xatol": 1e-8})
    position = np.arccos(np.sqrt(q * d / np.tan(q * d))) / q
    assert abs(found.x - position) < 1e-3
    worst[d] = (position, linear_error(position, d))
    assert abs(found.fun - worst[d][1]) < 1e-8
small_d = 1.0
small_position = np.arccos(np.sqrt(q * small_d / np.tan(q * small_d))) / q
assert abs(small_position / small_d - 1 / np.sqrt(3)) < 1e-4

# Bias at which the small-overlay relative error is one percent.
angle_one = brentq(lambda t: 1 - t / np.tan(t) - 0.01, 0.01, 1.0)
bias_one = angle_one / q
ap = two_wave_asymmetry(0.01 + bias_one)
am = two_wave_asymmetry(0.01 - bias_one)
assert abs(linear(ap, am, bias_one) / 0.01 - 0.99) < 1e-6

# Weak-grating limit, mirror symmetry and convergence of diffraction model.
weak = 0.05
kz_zero = gap_index * k0
kz_one = np.sqrt(kz_zero**2 - q**2)
top_wave = (reflect_mean * 2 * np.cos((kz_zero - kz_one) * gap)
            * weak * phase_step / np.pi)
bottom_wave = weak * reflect_step / np.pi
K_weak = 4 * flux_factor * top_wave * bottom_wave
weak_harmonics = harmonics(strength=weak)
assert abs(weak_harmonics[0] / K_weak - 1) < 0.01
assert abs(weak_harmonics[1] / weak_harmonics[0]) < 1e-3
assert abs(full_asymmetry(37.0) + full_asymmetry(-37.0)) < 1e-12
K, second, third = harmonics()
K_low = harmonics(cutoff=8)[0]
assert abs(K_low / K - 1) < 1e-4

# Shot noise: Poisson counts against propagated standard deviation.
background = np.mean([sum(first_orders(x)) / 2
                      for x in np.arange(64) * pitch / 64])
sigma_A = np.sqrt(2 * background / photons)


def overlay_noise(eps, d):
    spread = np.hypot(np.cos(q * eps) / np.cos(q * d),
                      np.sin(q * eps) / np.sin(q * d))
    return sigma_A * spread / (np.sqrt(2) * q * abs(K))


rng = np.random.default_rng(7)
for eps, d in ((5.0, 20.0), (5.0, 100.0), (15.0, 20.0)):
    sampled = []
    for sign in (1, -1):
        mean_A = K * np.sin(q * (eps + sign * d))
        plus = rng.poisson(photons * (background + mean_A / 2), 200000)
        minus = rng.poisson(photons * (background - mean_A / 2), 200000)
        sampled.append((plus - minus) / photons)
    estimate = extract(sampled[0], sampled[1], d)
    # Sampling error of a standard deviation here is about 0.16 percent.
    assert abs(np.std(estimate) / overlay_noise(eps, d) - 1) < 0.01


# Pad mismatch and common offset, as fractions of K.
def disturbed(eps, d, mismatch=0.0, offset=0.0):
    ap = K * ((1 + mismatch / 2) * np.sin(q * (eps + d)) + offset)
    am = K * ((1 - mismatch / 2) * np.sin(q * (eps - d)) + offset)
    return extract(ap, am, d) - eps


for eps, d in ((5.0, 20.0), (40.0, 100.0)):
    tiny = 1e-5
    slope = (np.cos(q * eps)**2 * np.tan(q * d)
             - np.sin(q * eps)**2 / np.tan(q * d)) / (2 * q)
    assert abs(disturbed(eps, d, mismatch=tiny) / tiny / slope - 1) < 1e-3
    slope = np.cos(q * eps) / (q * np.cos(q * d))
    assert abs(disturbed(eps, d, offset=tiny) / tiny / slope - 1) < 1e-3

print(f"pitch {pitch:.0f} nm; true overlay {overlay:.1f} nm; q {q:.6f} 1/nm")
print(f"wavelength {wavelength:.0f} nm; gap {gap:.0f} nm, index {gap_index}")
print(f"resist height {resist_height:.0f} nm, index {resist_index}; "
      f"phase step {phase_step:.4f} rad")
print(f"bottom amplitude reflectance: mean {reflect_mean}, step {reflect_step}")
print(f"K {K:.7f} of incident flux")
print(f"relative K shift, order cutoff 8 to 15: {K / K_low - 1:.1e}")
print(f"harmonics relative to K: second {second / K:.5f}, "
      f"third {third / K:.5f}")
print(f"mean first-order intensity {background:.6f} of incident flux")
print(f"photons per pad {photons:.1e}; asymmetry noise {sigma_A:.3e}")
for d in biases:
    ap = K * np.sin(q * (overlay + d))
    am = K * np.sin(q * (overlay - d))
    S, D = ap + am, ap - am
    error = linear(ap, am, d) - overlay
    cubic = q**2 * overlay * (overlay**2 - d**2) / 3
    print(f"--- bias {d:.0f} nm: d/P {d / pitch:.4f}, qd {q * d:.5f} rad, "
          f"tan(qd) {np.tan(q * d):.5f}")
    print(f"A_plus {ap:.7f}, A_minus {am:.7f} of incident flux")
    print(f"S {S:.7f}, D {D:.7f}, S/D {S / D:.6f}")
    print(f"overlay: sine formula {extract(ap, am, d):.4f} nm, "
          f"linear {linear(ap, am, d):.4f} nm")
    print(f"linear error {error:.4f} nm = {100 * error / overlay:.2f} %; "
          f"cubic estimate {cubic:.4f} nm")
    print(f"worst linear error for 0<overlay<d: {worst[d][1]:.4f} nm "
          f"at {worst[d][0]:.3f} nm")
    print(f"shot noise of overlay {overlay_noise(overlay, d):.4f} nm")
    print(f"shift from 1% pad mismatch "
          f"{disturbed(overlay, d, mismatch=0.01):.4f} nm")
    print(f"shift from offset of 1% of K "
          f"{disturbed(overlay, d, offset=0.01):.4f} nm")
    fp = full_asymmetry(overlay + d)
    fm = full_asymmetry(overlay - d)
    sine_residual = extract(fp, fm, d) - overlay
    linear_residual = linear(fp, fm, d) - overlay
    print(f"error with all harmonics: sine formula {sine_residual:.4f} nm, "
          f"linear {linear_residual:.4f} nm")
    if d == biases[-1]:
        assert abs(sine_residual) < abs(linear_residual)
print("--- limits")
print(f"1% small-overlay linear error at d/P {bias_one / pitch:.5f}, "
      f"d {bias_one:.3f} nm")
wrong_d = 200.0
wrong = linear(two_wave_asymmetry(overlay + wrong_d),
               two_wave_asymmetry(overlay - wrong_d), wrong_d)
assert wrong < 0
print(f"bias {wrong_d:.0f} nm: linear overlay {wrong:.4f} nm (wrong sign)")
print(f"uninformative bias P/4 = {pitch / 4:.0f} nm")
print("OK")
```

Output:

```
pitch 600 nm; true overlay 5.0 nm; q 0.010472 1/nm
wavelength 532 nm; gap 100 nm, index 1.5
resist height 50 nm, index 1.6; phase step 0.3543 rad
bottom amplitude reflectance: mean 0.5, step 0.2
K 0.0118829 of incident flux
relative K shift, order cutoff 8 to 15: 1.1e-11
harmonics relative to K: second -0.00005, third -0.00036
mean first-order intensity 0.006721 of incident flux
photons per pad 1.0e+09; asymmetry noise 3.666e-06
--- bias 20 nm: d/P 0.0333, qd 0.20944 rad, tan(qd) 0.21256
A_plus 0.0030755, A_minus -0.0018589 of incident flux
S 0.0012166, D 0.0049344, S/D 0.246559
overlay: sine formula 5.0000 nm, linear 4.9312 nm
linear error -0.0688 nm = -1.38 %; cubic estimate -0.0685 nm
worst linear error for 0<overlay<d: -0.1136 nm at 11.592 nm
shot noise of overlay 0.0219 nm
shift from 1% pad mismatch 0.0949 nm
shift from offset of 1% of K 0.9744 nm
error with all harmonics: sine formula -0.0005 nm, linear -0.0693 nm
--- bias 100 nm: d/P 0.1667, qd 1.04720 rad, tan(qd) 1.73205
A_plus 0.0105878, A_minus -0.0099659 of incident flux
S 0.0006219, D 0.0205536, S/D 0.030258
overlay: sine formula 5.0000 nm, linear 3.0258 nm
linear error -1.9742 nm = -39.48 %; cubic estimate -1.8231 nm
worst linear error for 0<overlay<d: -18.2471 nm at 64.937 nm
shot noise of overlay 0.0416 nm
shift from 1% pad mismatch 0.8235 nm
shift from offset of 1% of K 1.9050 nm
error with all harmonics: sine formula 0.0062 nm, linear -1.9705 nm
--- limits
1% small-overlay linear error at d/P 0.02754, d 16.523 nm
bias 200 nm: linear overlay -6.0515 nm (wrong sign)
uninformative bias P/4 = 150 nm
OK
```
